# Why the beryllium ground state needs both 2s² and 2p²: a numerical check

```python
"""
Result under test: in a four-electron atom the 1S states 2s^2 and 2p^2 are
coupled by V = G1(2s,2p)/sqrt(3). With diagonal gap D the 2p^2 weight is
w = (1 - D/sqrt(D^2 + 4 V^2))/2. Without relativity,
which is left out throughout, both V and D grow as Z at large nuclear
charge Z, so w tends to a nonzero constant.

F0, F2, G1 are undivided Slater integrals. Internally, lengths are in
bohr/Z and energies in Z^2 hartree: the nucleus then has charge one and
the electron repulsion is divided by Z. Printed energies are in rydberg.
"""
from fractions import Fraction
from math import factorial
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.linalg import eigh
from pyscf import ao2mo, fci, gto, lib, mcscf, scf

lib.num_threads(1)
RY_EV = physical_constants["Rydberg constant times hc in eV"][0]
N_S, N_P = 15, 9
S_EXP = 0.002 * 2.4 ** np.arange(N_S)
P_EXP = 0.002 * 2.4 ** np.arange(N_P)


def shells(scale=1.0):
    return ([[0, [float(a * scale), 1.0]] for a in S_EXP]
            + [[1, [float(a * scale), 1.0]] for a in P_EXP])


def scaled_atom(electrons):
    return gto.M(atom="H 0 0 0", basis={"H": shells()},
                 charge=1 - electrons, spin=0, verbose=0)


atom4, atom2 = scaled_atom(4), scaled_atom(2)
h_bare = atom4.intor("int1e_kin") + atom4.intor("int1e_nuc")
overlap = atom4.intor("int1e_ovlp")
repulsion = atom4.intor("int2e", aosym="s8")


class DenseSolver(fci.direct_spin1.FCISolver):
    """Lowest state from the full determinant matrix, without iteration."""

    def kernel(self, h1e, eri, norb, nelec, ci0=None, ecore=0, **kwargs):
        address, matrix = fci.direct_spin1.pspace(
            h1e, eri, norb, nelec, np=norb * norb)
        values, vectors = eigh(matrix)
        state = np.zeros(norb * norb)
        state[address] = vectors[:, 0]
        self.converged = True
        self.eci, self.ci = values[0] + ecore, state.reshape(norb, norb)
        return self.eci, self.ci


def s_type(orbitals):
    """True for columns made of s functions (the first N_S functions)."""
    return abs(orbitals[:N_S]).sum(0) > abs(orbitals[N_S:]).sum(0)


def s_first(orbitals):
    mask = s_type(orbitals)
    return np.hstack([orbitals[:, mask], orbitals[:, ~mask]])


def valence_problem(Z, core, active):
    """Two electrons in the active orbitals, in the field of a 1s^2 core."""
    eri = repulsion / Z
    vj, vk = scf.hf.dot_eri_dm(eri, 2 * np.outer(core, core), hermi=1)
    h = active.T @ (h_bare + vj - vk / 2) @ active
    n = active.shape[1]
    g = ao2mo.restore(1, ao2mo.kernel(eri, active), n)
    pair = g.transpose(0, 2, 1, 3).reshape(n * n, n * n)
    H = np.kron(h, np.eye(n)) + np.kron(np.eye(n), h) + pair
    vector = eigh(H)[1][:, 0].reshape(n, n)
    return h, H, vector


def mixing_weight(V, D):
    return 0.5 * (1 - D / np.sqrt(D * D + 4 * V * V))


# Radial quadrature for Slater integrals of orbital products.
r = np.exp(np.linspace(np.log(1e-5), np.log(120.0), 5000))
x = np.log(r)


def slater(k, density1, density2):
    inner = cumulative_trapezoid(density2 * r ** (k + 1), x, initial=0)
    outer = cumulative_trapezoid(density2 * r ** (-k), x, initial=0)
    potential = inner / r ** (k + 1) + r ** k * (outer[-1] - outer)
    return trapezoid(density1 * potential * r, x)


# Exact hydrogenic integrals: polynomial coefficients and decay rates.
HALF = Fraction(1, 2)
HYDROGENIC = {"1s": ({1: Fraction(1)}, Fraction(1)),
              "2s": ({1: Fraction(1), 2: -HALF}, HALF),
              "2p": ({2: Fraction(1)}, HALF)}


def product(a, b):
    (pa, da), (pb, db) = HYDROGENIC[a], HYDROGENIC[b]
    poly = {}
    for i, u in pa.items():
        for j, v in pb.items():
            poly[i + j] = poly.get(i + j, Fraction(0)) + u * v
    return poly, da + db


def norm(a):
    poly, d = product(a, a)
    return sum(c * factorial(p) / d ** (p + 1) for p, c in poly.items())


def ordered_integral(p, a, q, b):
    """Integral of r^p exp(-a r) s^q exp(-b s) over 0 < r < s."""
    return sum(Fraction(factorial(q) * factorial(p + j), factorial(j))
               / (b ** (q - j + 1) * (a + b) ** (p + j + 1))
               for j in range(q + 1))


def exact_slater(k, a, b, exchange=False):
    one, d1 = product(a, b) if exchange else product(a, a)
    two, d2 = product(a, b) if exchange else product(b, b)
    total = Fraction(0)
    for p, u in one.items():
        for q, v in two.items():
            total += u * v * (ordered_integral(p + k, d1, q - k - 1, d2)
                              + ordered_integral(q + k, d2, p - k - 1, d1))
    return total / (norm(a) * norm(b))


G1_limit = exact_slater(1, "2s", "2p", True)
core_s = (2 * exact_slater(0, "1s", "2s")
          - exact_slater(0, "1s", "2s", True))
core_p = (2 * exact_slater(0, "1s", "2p")
          - exact_slater(1, "1s", "2p", True) / 3)
gap_limit = (2 * (core_p - core_s) + exact_slater(0, "2p", "2p")
             + Fraction(2, 5) * exact_slater(2, "2p", "2p")
             - exact_slater(0, "2s", "2s"))
V_limit = float(G1_limit) / np.sqrt(3)
D_limit = float(gap_limit)
w_limit = mixing_weight(V_limit, D_limit)
slope_limit = np.sqrt(D_limit ** 2 + 4 * V_limit ** 2) - D_limit  # Ry

# Quadrature against the exact hydrogenic exchange integral.
P2s = r * (1 - r / 2) * np.exp(-r / 2) / np.sqrt(2)
P2p = r ** 2 * np.exp(-r / 2) / np.sqrt(24)
assert abs(slater(1, P2s * P2p, P2s * P2p) / float(G1_limit) - 1) < 1e-5

# Bare-field degeneracy and the limiting weight by direct diagonalization.
levels, hydrogenic = eigh(h_bare, overlap)
assert np.max(abs(levels[1:5] + 0.125)) < 2e-5  # finite Gaussian basis
n2 = s_first(hydrogenic[:, 1:5])
n3 = s_first(hydrogenic[:, 5:9])
vector = valence_problem(10, hydrogenic[:, 0], n2)[2]
w_hydrogenic = 1 - vector[0, 0] ** 2
assert abs(w_hydrogenic - w_limit) < 2e-4  # finite Gaussian basis

# Adding 3s and 3p: weight outside n=2 falls as 1/Z^2, 2p^2 weight does not.
outside, inside_p2 = [], []
for Z in (100, 200):
    c = valence_problem(Z, hydrogenic[:, 0], np.hstack([n2, n3]))[2]
    outside.append(1 - np.sum(c[:4, :4] ** 2))
    inside_p2.append(np.sum(c[1:4, 1:4] ** 2))
assert abs(outside[0] / outside[1] - 4) < 0.4  # next order in 1/Z
assert abs(inside_p2[0] / inside_p2[1] - 1) < 0.05


def optimized_atom(Z):
    """Hartree-Fock and two-configuration self-consistent calculation."""
    ion = scf.RHF(atom2)
    ion._eri = repulsion / Z
    ion.init_guess = "1e"
    ion.conv_tol = 1e-11
    ion.kernel()
    hf = scf.RHF(atom4)
    hf._eri = repulsion / Z
    hf.conv_tol = 1e-11
    first = ion.mo_coeff[:, :2]
    hf.kernel(dm0=2 * first @ first.T)
    assert ion.converged and hf.converged
    s_orb = hf.mo_coeff[:, s_type(hf.mo_coeff)]
    p_orb = ion.mo_coeff[:, ~s_type(ion.mo_coeff)]
    start = np.hstack([s_orb[:, :2], p_orb[:, :3],
                       s_orb[:, 2:], p_orb[:, 3:]])
    mc = mcscf.CASSCF(hf, 4, 2)
    mc.fcisolver = DenseSolver(atom4)
    mc.conv_tol, mc.conv_tol_grad = 1e-10, 3e-6
    mc.max_cycle_macro = 150
    mc.kernel(start)
    assert mc.converged

    raw = mc.mo_coeff[:, 1:5]
    s_index = int(np.argmax(s_type(raw)))
    w_cas = 1 - np.asarray(mc.ci)[s_index, s_index] ** 2
    active = s_first(raw)
    h, H, vec = valence_problem(Z, mc.mo_coeff[:, 0], active)

    # The 2p^2 states follow from diagonalization, with no assumed 1S form.
    pp = [4 * a + b for a in (1, 2, 3) for b in (1, 2, 3)]
    pp_levels, pp_states = eigh(H[np.ix_(pp, pp)])
    couplings = H[0, pp] @ pp_states
    V_direct, D_direct = abs(couplings[-1]), pp_levels[-1] - H[0, 0]
    assert np.max(abs(couplings[:-1])) < 1e-5 * V_direct

    # The same quantities from radial functions and Slater integrals.
    points = np.column_stack([0 * r, 0 * r, r])
    values = atom4.eval_gto("GTOval_sph", points) @ active
    Ps = r * np.sqrt(4 * np.pi) * values[:, 0]
    direction = values[np.searchsorted(r, 4.0), 1:]
    direction = direction / np.linalg.norm(direction)
    Pp = r * np.sqrt(4 * np.pi / 3) * (values[:, 1:] @ direction)
    G1 = slater(1, Ps * Pp, Ps * Pp)
    F0s, F0p = slater(0, Ps ** 2, Ps ** 2), slater(0, Pp ** 2, Pp ** 2)
    F2p = slater(2, Pp ** 2, Pp ** 2)
    hs, hp = h[0, 0], np.trace(h[1:, 1:]) / 3
    V = G1 / np.sqrt(3) / Z
    D = 2 * (hp - hs) + (F0p + 0.4 * F2p - F0s) / Z
    w = mixing_weight(V, D)
    assert abs(V / V_direct - 1) < 1e-4
    assert abs(D / D_direct - 1) < 1e-4
    assert abs(w - (1 - vec[0, 0] ** 2)) < 1e-5
    assert abs(w - w_cas) < 1e-5

    energy, integral = 2 * Z * Z, 2 * Z
    return dict(hs=hs * energy, hp=hp * energy, F0s=F0s * integral,
                F0p=F0p * integral, F2p=F2p * integral, G1=G1 * integral,
                V=V * energy, D=D * energy, w=w,
                hf=hf.e_tot * energy, mc=mc.e_tot * energy,
                gain=(hf.e_tot - mc.e_tot) * energy)


charges = (4, 5, 6, 8, 10, 20, 40)
series = {Z: optimized_atom(Z) for Z in charges}

# Scaled Hamiltonian against an ordinary calculation for the real atom.
be = gto.M(atom="Be 0 0 0", basis={"Be": shells(16.0)}, verbose=0)
be_hf = scf.RHF(be)
be_hf.conv_tol = 1e-11
assert abs(2 * be_hf.kernel() - series[4]["hf"]) < 1e-6

# Optimized series against the exact large-Z weight and energy slope.
weights = [series[Z]["w"] for Z in charges]
assert all(a > b > w_limit for a, b in zip(weights, weights[1:]))
w_extrapolated = 2 * series[40]["w"] - series[20]["w"]
assert abs(w_extrapolated - w_limit) < 1e-3  # remaining 1/Z^2 terms
slope = (series[40]["gain"] - series[20]["gain"]) / 20
assert abs(slope / slope_limit - 1) < 0.03  # remaining 1/Z^2 terms

b = series[4]
print("Beryllium, Z = 4, two-configuration optimized orbitals")
for label, key in (("h_s, 2s energy in core field", "hs"),
                   ("h_p, 2p energy in core field", "hp"),
                   ("F0(2s,2s)", "F0s"), ("F0(2p,2p)", "F0p"),
                   ("F2(2p,2p)", "F2p"), ("G1(2s,2p)", "G1"),
                   ("coupling V = G1/sqrt(3)", "V"),
                   ("diagonal gap D", "D"),
                   ("Hartree-Fock total energy", "hf"),
                   ("two-configuration total energy", "mc"),
                   ("energy lowering", "gain")):
    print(f"  {label}: {b[key]:.5f} Ry")
print(f"  energy lowering: {b['gain'] * RY_EV:.3f} eV")
print(f"  one-electron part of gap 2(h_p-h_s): {2*(b['hp']-b['hs']):.5f} Ry")
print(f"  repulsion part of gap: {b['D']-2*(b['hp']-b['hs']):.5f} Ry")
print(f"  V/D: {b['V']/b['D']:.4f} (dimensionless)")
print(f"  2p^2 weight: {100*b['w']:.2f} percent")
print(f"  weak-coupling estimate (V/D)^2: {100*(b['V']/b['D'])**2:.2f} percent")
print("Isoelectronic series")
print("  Z   G1/Ry    V/Ry     D/Ry     V/D     weight/%  lowering/Ry")
for Z in charges:
    q = series[Z]
    print(f" {Z:2d} {q['G1']:8.4f} {q['V']:8.4f} {q['D']:8.4f}"
          f" {q['V']/q['D']:7.4f} {100*q['w']:8.3f} {q['gain']:10.5f}")
print("Large-Z nonrelativistic limit")
print(f"  G1/Z: {2*G1_limit} = {float(2*G1_limit):.6f} Ry")
print(f"  V/Z: {2*V_limit:.6f} Ry")
print(f"  D/Z: {2*gap_limit} = {2*D_limit:.6f} Ry")
print(f"  V/D: {V_limit/D_limit:.5f} (dimensionless)")
print(f"  2p^2 weight from exact integrals: {100*w_limit:.3f} percent")
print(f"  weight from hydrogenic diagonalization: {100*w_hydrogenic:.3f} percent")
print(f"  weight extrapolated from Z=20,40: {100*w_extrapolated:.3f} percent")
print(f"  lowering per unit Z, exact integrals: {slope_limit:.5f} Ry")
print(f"  lowering per unit Z, from Z=20,40: {slope:.5f} Ry")
print("Hydrogenic n=2 plus 3s,3p calculation")
for Z, out, p2 in zip((100, 200), outside, inside_p2):
    print(f"  Z={Z}: outside n=2 {100*out:.6f} percent;"
          f" 2p^2 {100*p2:.3f} percent")
print(f"  outside-weight ratio, Z=100 to Z=200: {outside[0]/outside[1]:.3f}")
print("checks complete")
```

It prints:

```
Beryllium, Z = 4, two-configuration optimized orbitals
  h_s, 2s energy in core field: -1.31380 Ry
  h_p, 2p energy in core field: -1.02823 Ry
  F0(2s,2s): 0.70323 Ry
  F0(2p,2p): 0.72517 Ry
  F2(2p,2p): 0.35626 Ry
  G1(2s,2p): 0.46926 Ry
  coupling V = G1/sqrt(3): 0.27093 Ry
  diagonal gap D: 0.73559 Ry
  Hartree-Fock total energy: -29.14590 Ry
  two-configuration total energy: -29.23354 Ry
  energy lowering: 0.08764 Ry
  energy lowering: 1.192 eV
  one-electron part of gap 2(h_p-h_s): 0.57115 Ry
  repulsion part of gap: 0.16444 Ry
  V/D: 0.3683 (dimensionless)
  2p^2 weight: 9.74 percent
  weak-coupling estimate (V/D)^2: 13.57 percent
Isoelectronic series
  Z   G1/Ry    V/Ry     D/Ry     V/D     weight/%  lowering/Ry
  4   0.4693   0.2709   0.7356  0.3683    9.743    0.08764
  5   0.6784   0.3917   1.1737  0.3337    8.412    0.11759
  6   0.8766   0.5061   1.6096  0.3144    7.673    0.14491
  8   1.2573   0.7259   2.4754  0.2932    6.870    0.19627
 10   1.6273   0.9395   3.3336  0.2818    6.443    0.24571
 20   3.4250   1.9774   7.5615  0.2615    5.694    0.48511
 40   6.9620   4.0195  15.9236  0.2524    5.366    0.95635
Large-Z nonrelativistic limit
  G1/Z: 45/256 = 0.175781 Ry
  V/Z: 0.101487 Ry
  D/Z: 349105/839808 = 0.415696 Ry
  V/D: 0.24414 (dimensionless)
  2p^2 weight from exact integrals: 5.070 percent
  weight from hydrogenic diagonalization: 5.072 percent
  weight extrapolated from Z=20,40: 5.037 percent
  lowering per unit Z, exact integrals: 0.02345 Ry
  lowering per unit Z, from Z=20,40: 0.02356 Ry
Hydrogenic n=2 plus 3s,3p calculation
  Z=100: outside n=2 0.054495 percent; 2p^2 5.091 percent
  Z=200: outside n=2 0.013136 percent; 2p^2 5.067 percent
  outside-weight ratio, Z=100 to Z=200: 4.149
checks complete
```
